Dear colleague,

The flux that an absorbing potential removes from a beam equals a weighted integral of the density inside the absorber, and an isolated thin absorber removes at most half of the beam. I derive both statements for you and then apply them to the edge of a wave-packet grid for collinear H + H$_2$.

I take a nonrelativistic particle of mass $m$ on a line, governed by
\begin{equation}\label{eq:tdse}
i\hbar\frac{\partial\Psi}{\partial t}
=-\frac{\hbar^2}{2m}\frac{\partial^2\Psi}{\partial x^2}+[V(x)-iW(x)]\Psi .
\end{equation}
The functions $V$ and $W$ are real, bounded, piecewise continuous and zero outside $0\le x\le d$, and $W\ge0$. Stationary states have the form $\Psi=\psi(x)e^{-iEt/\hbar}$ with real energy $E=\hbar^2k^2/2m$, wave number $k>0$ and speed $v=\hbar k/m$. With a prime for the derivative of a function with respect to its argument, they obey
\begin{equation}\label{eq:stat}
\psi''+K\psi=0,\qquad K(x)=k^2-\frac{2m}{\hbar^2}[V(x)-iW(x)],
\end{equation}
with $\psi$ and $\psi'$ continuous.

To obtain the local balance, multiply Eq.~\eqref{eq:tdse} by $\Psi^*$, subtract the complex conjugate of the product and divide by $i\hbar$. The terms with $V$ cancel, those with $W$ add, and the kinetic terms combine into a derivative:
\begin{equation}\label{eq:cont}
\frac{\partial|\Psi|^2}{\partial t}+\frac{\partial j}{\partial x}
=-\frac{2}{\hbar}W|\Psi|^2,\qquad
j=\frac{\hbar}{m}\,\mathrm{Im}\left(\Psi^*\frac{\partial\Psi}{\partial x}\right).
\end{equation}
Positive $W$ therefore removes probability at the local rate $2W/\hbar$. In a stationary state the density does not depend on time, and integration across the potential gives
\begin{equation}\label{eq:drop}
j(0)-j(d)=\frac{2}{\hbar}\int_0^d W|\psi|^2\,dx .
\end{equation}

Outside the potential every solution has the form $ae^{ikx}+ce^{-ikx}$, for which
\begin{equation}
\psi^*\psi'=ik\left(|a|^2-|c|^2\right)+ik\left(ac^*e^{2ikx}-a^*ce^{-2ikx}\right).
\end{equation}
The last bracket is imaginary, so the interference term is real and carries no current. Hence $j=v(|a|^2-|c|^2)$.

Now take the solution that equals $e^{ikx}$ for $x>d$, and let $a$ and $c$ be its coefficients for $x<0$. Equation~\eqref{eq:drop} with $W\ge0$ gives $|a|^2\ge1+|c|^2$. We may thus divide by $a$, which yields a state with unit incident amplitude and nonzero transmission amplitude $1/a$. The mirrored argument holds for incidence from the right, so at every $k>0$ there are two scattering states,
\begin{equation}\label{eq:states}
\begin{aligned}
\psi_L&=\begin{cases}e^{ikx}+r_Le^{-ikx},&x\le0,\\ t_Le^{ikx},&x\ge d,\end{cases}\\
\psi_R&=\begin{cases}t_Re^{-ikx},&x\le0,\\ e^{-ikx}+r_Re^{ikx},&x\ge d.\end{cases}
\end{aligned}
\end{equation}
The subscript names the side of incidence. For either side I write $R=|r|^2$ and $T=|t|^2$ for the reflected and transmitted fractions of the flux.

For $\psi_L$ the currents are $j(0)=v(1-R_L)$ and $j(d)=vT_L$. For $\psi_R$ they are $j(0)=-vT_R$ and $j(d)=-v(1-R_R)$. Inserting either pair into Eq.~\eqref{eq:drop} and dividing by $v$ gives the flux balance,
\begin{equation}\label{eq:balance}
A_{L,R}\equiv1-R_{L,R}-T_{L,R}
=\frac{2}{\hbar v}\int_0^d W|\psi_{L,R}|^2\,dx .
\end{equation}
The absorbed fraction $A$ is nonnegative. The wave function under the integral is the solution in the full complex potential, so $A$ need not be proportional to the strength of $W$.

To compare the two directions, form the Wronskian $\psi_L\psi_R'-\psi_L'\psi_R$, without complex conjugation. By Eq.~\eqref{eq:stat} its derivative is $-K\psi_L\psi_R+K\psi_L\psi_R=0$, whether $K$ is real or complex. From Eq.~\eqref{eq:states} it equals $-2ikt_R$ on the left and $-2ikt_L$ on the right. Therefore
\begin{equation}\label{eq:recip}
t_L=t_R\equiv t,\qquad R_R-R_L=A_L-A_R ,
\end{equation}
where the second relation follows by subtracting the two balances. For $W=0$ the reflected fractions are equal. With absorption they differ whenever the two states give different values of the integral in Eq.~\eqref{eq:balance}; an explicit case follows below.

You can obtain all the amplitudes from two solutions $C(x)$ and $S(x)$ of Eq.~\eqref{eq:stat}, fixed by $C(0)=S'(0)=1$ and $C'(0)=S(0)=0$. Matching value and slope at $x=0$ gives, inside the potential,
\begin{equation}\label{eq:inside}
\psi_L=(1+r_L)C+ik(1-r_L)S,\qquad \psi_R=t\,(C-ikS).
\end{equation}
At $x=d$ the condition $\psi_L'=ik\psi_L$ is a linear equation for $r_L$. Matching $\psi_R$ and $\psi_R'$ there gives two linear equations for $t$ and $r_R$. With a subscript $d$ for values at $x=d$, the solutions are
\begin{equation}\label{eq:amps}
\begin{aligned}
t&=\frac{2e^{-ikd}}{\Delta},\qquad \Delta=C_d+S_d'+i\left(\frac{C_d'}{k}-kS_d\right),\\
r_L&=\frac{S_d'-C_d-i(C_d'/k+kS_d)}{\Delta},\\
r_R&=e^{-2ikd}\,\frac{C_d-S_d'-i(C_d'/k+kS_d)}{\Delta}.
\end{aligned}
\end{equation}

For the thin-absorber limit I set $V=0$ and let $d\to0$ at fixed $k$ and fixed integrated strength $w$, defining
\begin{equation}\label{eq:b}
w=\int_0^dW\,dx,\qquad b=\frac{mw}{\hbar^2k}=\frac{w}{\hbar v}.
\end{equation}
Then $\int_0^dK\,dx=k^2d+2ikb$ and $\int_0^d|K|\,dx\le k^2d+2kb$. Integrating Eq.~\eqref{eq:stat} twice gives
\begin{equation}
\begin{aligned}
C(x)&=1-\int_0^x(x-y)K(y)C(y)\,dy,\\
S(x)&=x-\int_0^x(x-y)K(y)S(y)\,dy .
\end{aligned}
\end{equation}
Put $\epsilon=k^2d^2+2bkd$. Since $x-y\le d$, each integral is bounded by $\epsilon$ times the largest modulus of the solution on the interval. For $\epsilon<1$ it follows that $|C-1|\le\epsilon/(1-\epsilon)$ and $|S|\le d/(1-\epsilon)$. The slopes are $C_d'=-\int_0^dKC\,dy$ and $S_d'=1-\int_0^dKS\,dy$. As $d\to0$, therefore,
\begin{equation}\label{eq:limit}
C_d\to1,\qquad S_d\to0,\qquad C_d'\to-2ikb,\qquad S_d'\to1,
\end{equation}
whatever the shape of $W$. Any solution is $\psi(0)C+\psi'(0)S$, so in the limit it is continuous and its slope jumps:
\begin{equation}\label{eq:jump}
\psi'(0^+)-\psi'(0^-)=-2ikb\,\psi(0).
\end{equation}
This condition defines the purely absorbing sheet $-iw\delta(x)$. Across it the current drops by $2bv|\psi(0)|^2$, which is Eq.~\eqref{eq:drop} with $W=w\delta(x)$. The jumps in the two terms of the Wronskian cancel. Equations~\eqref{eq:balance} and \eqref{eq:recip} thus hold for sheets too.

Inserting the limits \eqref{eq:limit} into Eq.~\eqref{eq:amps} gives $\Delta=2(1+b)$ and
\begin{equation}\label{eq:sheet}
t=\frac{1}{1+b},\qquad r_L=r_R=r=-\frac{b}{1+b},\qquad
A=\frac{2b}{(1+b)^2}.
\end{equation}
You get the same $A$ from either side of the balance: the left side is $1-(b^2+1)/(1+b)^2$, and the right side is $2b|\psi(0)|^2$ with $\psi(0)=t$.

The upper bound comes from continuity at the sheet, which requires $t=1+r$. Completing the square,
\begin{equation}\label{eq:half}
A=1-|r|^2-|1+r|^2=\frac12-2\left|r+\frac12\right|^2\le\frac12 .
\end{equation}
Equality requires $r=-1/2$, that is $b=1$, where $R=T=1/4$. As $b\to\infty$, the wave function at the sheet tends to zero, $R\to1$ and $A\to0$: a very strong sheet is a mirror.

For the promised case of unequal reflection, keep this sheet at $x=0$ and add a real sheet $u\delta(x-d)$ a quarter wavelength behind it, so that $kd=\pi/2$. Replacing $-iw$ by $u$ in Eq.~\eqref{eq:jump} gives a slope jump $2kg\,\psi(d)$, with $g=mu/\hbar^2k$. The solution that equals $e^{ikx}$ for $x>d$ then has value $i$ and slope $-k(1+2ig)$ just left of $d$. Between the sheets it is consequently $(1+2ig)\cos kx+i\sin kx$. Continuity and Eq.~\eqref{eq:jump} at $x=0$ require $a+c=1+2ig$ and $a-c=1+2b(1+2ig)$, so that
\begin{equation}
a=1+b+ig(1+2b),\qquad t=\frac1a,\qquad \psi_L(0)=\frac{1+2ig}{a}.
\end{equation}
By Eq.~\eqref{eq:recip}, $\psi_R(0)=t=1/a$. The balance now gives
\begin{equation}\label{eq:two}
A_L=\frac{2b(1+4g^2)}{|a|^2},\qquad A_R=\frac{2b}{|a|^2},\qquad
R_R-R_L=\frac{8bg^2}{|a|^2}.
\end{equation}
The reflected fractions differ whenever $b$ and $g$ are both nonzero. For $g\to\infty$ the real sheet becomes a hard wall and $A_L\to8b/(1+2b)^2$, which equals 1 at $b=1/2$. The bound of one half therefore belongs to the isolated sheet.

Your grid I model as ending directly behind the absorber, with $\psi(d)=0$. Imposing this condition on the first form in Eq.~\eqref{eq:inside}, with $r_{\rm wall}$ in place of $r_L$, gives
\begin{equation}\label{eq:wall}
r_{\rm wall}=-\frac{C_d+ikS_d}{C_d-ikS_d},\qquad R_{\rm wall}=|r_{\rm wall}|^2 .
\end{equation}
No current passes the wall, so Eq.~\eqref{eq:balance} holds with $T=0$. By Eq.~\eqref{eq:limit}, $R_{\rm wall}\to1$ when the absorber shrinks onto the wall at fixed $w$.

For the numerical illustration, let $x$ be the distance from the H atom to the centre of mass of H$_2$, with its origin shifted to the start of the absorber. I assume that the atom--molecule interaction vanishes in this region, that $W$ depends on $x$ alone, and that $x$ may be treated as continuous. Vibration and translation then separate. Each vibrational channel obeys Eq.~\eqref{eq:stat} with $V=0$, its own translational energy $E$, and the reduced mass $m=m_{\rm H}(2m_{\rm H})/(3m_{\rm H})=2m_{\rm H}/3$. The departing fragments meet the absorber from the left.

As the model absorber I assume the ramp $W=2wx/d^2$ on $0<x<d$, whose integral is $w$. Then $K=k^2+4ikbx/d^2$, and the substitution
\begin{equation}
z=z_0+i\gamma\frac{x}{d},\qquad \gamma=(4bkd)^{1/3},\qquad z_0=\frac{k^2d^2}{\gamma^2}
\end{equation}
turns Eq.~\eqref{eq:stat} into Airy's equation $d^2\psi/dz^2=z\psi$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$ fixes the combinations with the required initial values:
\begin{equation}\label{eq:airy}
\begin{aligned}
C&=\pi\left[\mathrm{Bi}'(z_0)\,\mathrm{Ai}(z)-\mathrm{Ai}'(z_0)\,\mathrm{Bi}(z)\right],\\
S&=\frac{\pi d}{i\gamma}\left[\mathrm{Ai}(z_0)\,\mathrm{Bi}(z)-\mathrm{Bi}(z_0)\,\mathrm{Ai}(z)\right].
\end{aligned}
\end{equation}

Take $m_{\rm H}$ = 1.008 amu, one component of the packet at an assumed energy $E$ = 0.3 eV, and an assumed strength $w$ = 0.2 eV\,\AA. Then $k$ = 9.82 \AA$^{-1}$, the wavelength is 0.640 \AA, and $b$ = 3.27. A sheet of this strength has $R$ = 0.587, $T$ = 0.055 and $A$ = 0.358. The best isolated sheet, with $w=\hbar v$ = 0.0611 eV\,\AA, would absorb one half.

The table spreads the same $w$ over three assumed widths. The fractions $R_L$, $R_R$ and $T$ come from Eq.~\eqref{eq:amps}, and $A_L$ from numerical integration of $W|\psi_L|^2$ in Eq.~\eqref{eq:balance}, all for the open line. The last column is for the terminated grid, Eq.~\eqref{eq:wall}.

\begin{center}
\begin{tabular}{cccccc}
\hline
$d$ (\AA) & $R_L$ & $R_R$ & $T$ & $A_L$ & $R_{\rm wall}$\\
\hline
0.01 & 0.582717 & 0.584353 & 0.054415 & 0.362868 & 0.959840\\
0.3 & 0.059118 & 0.231465 & 0.009822 & 0.931060 & 0.065760\\
2 & 0.000017 & 0.023497 & 0.001719 & 0.998264 & 0.000031\\
\hline
\end{tabular}
\end{center}

In each row $R_L+T+A_L=1$ to within rounding. The narrowest ramp absorbs nearly the same fraction as the sheet, and at the end of the grid it returns more than nine tenths of the flux. The widest ramp spans 3.1 wavelengths and reflects more than a hundred times as strongly from its abrupt side as from its gradual side, although it transmits equally in both directions. With its gradual side facing the reaction region, this model boundary returns to your grid a fraction 0.000031 of the outgoing flux at the chosen energy.